Dear colleague,

No three-phonon process inside the [100] transverse acoustic (TA) branch of your CaF₂ crystal conserves both energy and crystal momentum, if all three wave vectors lie along [100] and the branch has the assumed form

ω(q) = ωₘ |sin(qd/2)|, with ωₘ = 2v/d.

Here ω is an angular frequency, v the TA sound velocity, a the cubic lattice constant and d = a/2 the plane spacing. Both polarisations share this ω(q), so the statement covers them together.

WHY IT HOLDS

Splitting and merging both need ω₃ = ω₁ + ω₂ with q₃ = q₁ + q₂ + G. Along this line G is a multiple of 2π/d and drops out of ω, so normal and umklapp processes are treated alike. With φᵢ = qᵢd/2 and both frequencies nonzero,

|sin(φ₁+φ₂)| ≤ |sin φ₁||cos φ₂| + |cos φ₁||sin φ₂| < |sin φ₁| + |sin φ₂|.

Hence ω₃ < ω₁ + ω₂.

SCALES

The compiled values of Råsander (2015) are a = 5.466 Å, C₁₁ = 164 GPa, C₁₂ = 44 GPa and C₄₄ = 34 GPa. Their temperature is not stated; I assume they hold at 2 K. Four formula units per cubic cell, with masses 40.078 amu (Ca) and 18.998 amu (F), give ρ = 3180 kg/m³. Then v = √(C₄₄/ρ) = 3270 m/s and ħωₘ/kB = 183 K.

Dimensional analysis leaves the mismatch Δ = ω₁ + ω₂ − ω₃ as ωₘ times a function of φ₁ and φ₂. Temperature enters through φₜ = kBT/(ħωₘ), which is 0.0109 at 2 K.

SMALL AND LARGE WAVE VECTOR

Let a phonon of phase φ = qd/2 ≤ π/2 split forward into fractions s and 1−s of q. Expanding the sines gives

Δ = ½ ωₘ φ³ s(1−s) [1 − φ²(1−s+s²)/12 + …].

Equal halves give the largest leading term, ωₘφ³/8. For a soft daughter, s → 0, the full sine form gives Δ → (v − v_g) q₂, where v_g = v cos φ is the parent's group velocity.

At the zone boundary equal halves give Δ = (√2−1)ωₘ. Just inside it, with δ = π/2 − φ, this becomes ωₘ(√2 − 1 − δ/√2 + …). The cubic law meets the boundary value at φ = 2(√2−1)^(1/3) = 1.49, inside the zone. Your φₜ is 0.00733 of that crossover.

CRYSTAL SIZE AND TEMPERATURE

Sharp energy conservation needs Δ to exceed the phonon width Γ. Take Γ = v/L as the assumed sole broadening, with an assumed crystal size L = 5 mm. Equating Γ with ωₘφ³/8 gives φₓ = (4d/L)^(1/3), or

Tₓ = (ħωₘ/kB)(4d/L)^(1/3) = 1.10 K.

So Tₓ scales as v d^(−2/3) L^(−1/3). For φ = φₜ and equal halves, Δ/Γ = (T/Tₓ)³ at leading order. At 2 K, Δ = 3.91 × 10⁶ s⁻¹ against Γ = 6.54 × 10⁵ s⁻¹.

Below Tₓ no forward split of this phonon has Δ > Γ. Above Tₓ those with sₓ < s < 1−sₓ do, where sₓ(1−sₓ) = ε and ε = ¼(Tₓ/T)³. For T ≫ Tₓ, sₓ = ε(1 + ε + …). In your case sₓ = 0.0437: the selection rule is resolved for equal halves, but not for daughters softer than this fraction.

OTHER BRANCHES AT T = 0

A phonon cannot decay into phonons all of higher phase velocity. Put the parent q in the first Brillouin zone and let c = ω/|q|. Then Σωᵢ > cΣ|qᵢ| ≥ c|q+G| ≥ c|q| = ω, a contradiction.

Now suppose every branch lies on or above a non-decreasing f(|k|), with f(k)/k strictly falling, and the parent lies on f. A daughter has less energy than the parent, hence smaller |k|, hence higher phase velocity. The parent is stable. In an isotropic solid, f is the lowest transverse branch itself, if it meets these conditions.

For CaF₂, elastic waves along the unit vector n have ρ·(velocity)² equal to the eigenvalues of

C₄₄I + (C₁₂+C₄₄)nnᵀ + (C₁₁−C₁₂−2C₄₄)diag(nᵢ²).

Both brackets are positive, so no elastic wave is slower than the [100] TA wave. If f(k) = ωₘ sin(kd/2), continued as ωₘ beyond π/d, is assumed to bound all branches at finite k too, the [100] TA phonon is stable at T = 0.

OTHER BRANCHES AT FINITE T

In the elastic limit, a TA phonon ω₁ along [100] can merge with an opposite one of frequency rω₁ into a longitudinal phonon, as far as the conservation laws go. With u = √(C₁₁/ρ), they give r = (u−v)/(u+v) = 0.374. The partner's occupation is 1/(e^X − 1), with X = rħω₁/(kBT). It tends to 1/X − ½ for small X and to e^(−X)(1 + e^(−X)) for large X. The crossover X = 1 lies at ω₁/2π = 111 GHz at 2 K; well above it, this channel freezes out exponentially.